# Current and Capacitance of a Schottky Contact with a Low-Barrier Patch: verification in Python

```python
"""
Result under test: a Schottky contact whose barrier phi_B is lowered by Delta on
an area fraction f carries I_on/I_off = 1 - f + f*exp(Delta/kT), while its
depletion capacitance changes by dC/C = f*(sqrt(psi_0/psi_p) - 1).
Symbols: psi = band bending minus kT/q (V), index 0 = uniform contact,
p = patch; W = depletion width; F = interface field; vt = kT/q; N = doping.
Energies in eV share their numerical values with potentials in V.
The program also sizes effects that the simple estimate leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import minimize_scalar

q, k, h, hbar = const.e, const.k, const.h, const.hbar
eps0, mass = const.epsilon_0, const.m_e

# Chosen round parameters, SI except energies in eV
T = 300.0
phi_B, Delta, fraction = 1.2, 0.5, 1e-6
phi_patch = phi_B - Delta
area = 1e-6
N = 1e24
eps_r, eps_opt_r = 100.0, 5.0
mobility = 1e-3
V_read = 0.2
eps = eps_r * eps0
vt = k * T / q
patch_area = fraction * area
R = np.sqrt(patch_area / np.pi)


def richardson_flux(phi, temp):
    """One-way thermionic current density, closed form."""
    a_star = 4 * np.pi * q * mass * k**2 / h**3
    return a_star * temp**2 * np.exp(-q * phi / (k * temp))


def momentum_flux(phi, temp):
    """Same quantity from the Fermi-Dirac momentum integral."""
    b = q * phi / (k * temp)
    value, _ = dblquad(
        lambda u, w: 2 * np.pi * w * u / (1 + np.exp(b + u * u + w * w)),
        0, 7, 0, 7, epsabs=0, epsrel=1e-8)
    scale = (2 * mass * k * temp)**1.5 * np.sqrt(2 * k * temp / mass)
    return 2 * q / h**3 * scale * value


def current_ratio(temp):
    return 1 - fraction + fraction * np.exp(q * Delta / (k * temp))


# Thermionic current and its ratio, from momentum integrals
bias_factor = np.exp(V_read / vt) - 1
J_off = richardson_flux(phi_B, T) * bias_factor
J_patch = richardson_flux(phi_patch, T) * bias_factor
J_off_num = momentum_flux(phi_B - V_read, T) - momentum_flux(phi_B, T)
J_patch_num = (momentum_flux(phi_patch - V_read, T)
               - momentum_flux(phi_patch, T))
assert abs(J_off_num / J_off - 1) < 1e-6
assert abs(J_patch_num / J_patch - 1) < 1e-6
ratio = current_ratio(T)
ratio_num = ((1 - fraction) * J_off_num + fraction * J_patch_num) / J_off_num
assert abs(ratio_num / ratio - 1) < 1e-6
assert 240 < ratio < 265
I_off, I_on = J_off * area, J_off * area * ratio

# Activation energy: weighted mean barrier against a temperature derivative
patch_share = fraction * np.exp(Delta / vt) / ratio
activation = phi_B - Delta * patch_share


def log_saturation(temp):
    total = ((1 - fraction) * momentum_flux(phi_B, temp)
             + fraction * momentum_flux(phi_patch, temp))
    return np.log(total / temp**2)


T1, T2 = T - 1, T + 1
slope = -(log_saturation(T2) - log_saturation(T1)) / (
    q / (k * T2) - q / (k * T1))
assert abs(slope - activation) < 1e-4

# Depletion layer
Nc = 2 * (2 * np.pi * mass * k * T / h**2)**1.5
zeta = vt * np.log(Nc / N)
psi_0 = phi_B - zeta - V_read - vt
psi_p = psi_0 - Delta
assert psi_p > 5 * vt


def width(psi):
    return np.sqrt(2 * eps * psi / (q * N))


def field(psi):
    return np.sqrt(2 * q * N * psi / eps)


W0, Wp, F0, Fp = width(psi_0), width(psi_p), field(psi_0), field(psi_p)
debye = np.sqrt(eps * vt / (q * N))


def poisson_field(bending):
    """Interface field by integrating Poisson-Boltzmann from the bulk."""
    target = bending / vt
    start = 1e-3

    def reached(t, y):
        return y[0] - target
    reached.terminal = True
    sol = solve_ivp(lambda t, y: [y[1], 1 - np.exp(-y[0])], (0, 60),
                    [start, start * (1 - start / 6)], method="DOP853",
                    rtol=1e-11, atol=1e-13, events=reached)
    return sol.y_events[0][0][1] * vt / debye


for psi in (psi_0, psi_p):
    bending, step = psi + vt, 0.01 * vt
    assert abs(poisson_field(bending) / field(psi) - 1) < 1e-5
    cap_num = eps * (poisson_field(bending + step)
                     - poisson_field(bending - step)) / (2 * step)
    assert abs(cap_num / (eps / width(psi)) - 1) < 1e-4

C_off = eps * area / W0
dC_rel = fraction * (np.sqrt(psi_0 / psi_p) - 1)
dC_fringe = dC_rel * (1 + W0 / R)**2
assert dC_fringe < 1e-5


# Pinch-off at a straight patch edge; lengths in units of W0
def edge_angle(x, s):
    """Perturbation is -Delta*(1 - edge_angle); x > 0 lies in the patch."""
    return np.angle(np.exp(np.pi * (x + 1j * s)) - 1) / np.pi


turn = 2 * np.pi * np.arange(128) / 128
circle = edge_angle(0.3 + 0.25 * np.cos(turn), 0.4 + 0.25 * np.sin(turn))
assert abs(circle.mean() - edge_angle(0.3, 0.4)) < 1e-10
assert abs(edge_angle(0.3, 1e-9)) < 1e-7
assert abs(edge_angle(-0.3, 1e-9) - 1) < 1e-7
assert abs(edge_angle(0.3, 1 - 1e-9) - 1) < 1e-7

depth = np.logspace(-6, 0, 1500)
n_x, x_max = 1500, 1.0
x_mid = (np.arange(n_x) + 0.5) * x_max / n_x
lost = np.empty(n_x)
for i, x in enumerate(x_mid):
    band = -psi_0 * (1 - (1 - depth)**2) + Delta * edge_angle(x, depth)
    lost[i] = 1 - np.exp(-max(0.0, band.max()) / vt)
dead_rim = lost.mean() * x_max * W0
assert lost[-1] == 0
edge_factor = (1 - dead_rim / R)**2

# Pinch-off at the centre of a small disc
z_test, r_test = 7.0, 10.0
kernel, _ = quad(lambda r: z_test * r / (r * r + z_test**2)**1.5, 0, r_test)
assert abs(kernel - (1 - z_test / np.hypot(z_test, r_test))) < 1e-10
R_crit = W0 * Delta / (2 * psi_0)


def centre_rise(radius):
    z = depth * W0
    band = (-psi_0 * (1 - (1 - depth)**2)
            + Delta * z / np.hypot(z, radius))
    return max(0.0, band.max())


assert centre_rise(0.9 * R_crit) > 0
assert centre_rise(1.1 * R_crit) == 0
R_small = 10e-9
small_lowering = Delta - centre_rise(R_small)
small_count = patch_area / (np.pi * R_small**2)
small_ratio = 1 - fraction + fraction * np.exp(small_lowering / vt)

# Image-force lowering with the optical permittivity
eps_opt = eps_opt_r * eps0


def image_lowering(F):
    return np.sqrt(q * F / (4 * np.pi * eps_opt))


for F in (F0, Fp):
    best = minimize_scalar(
        lambda z_nm: F * z_nm * 1e-9
        + q / (16 * np.pi * eps_opt * z_nm * 1e-9),
        bounds=(0.05, 50), method="bounded", options={"xatol": 1e-8})
    assert abs(best.fun / image_lowering(F) - 1) < 1e-6
image_0, image_p = image_lowering(F0), image_lowering(Fp)
image_factor = np.exp((image_p - image_0) / vt)

# WKB tunnelling below the top of a parabolic barrier without image rounding
E00 = 0.5 * hbar * np.sqrt(N / (mass * eps))


def wkb_action(below, psi):
    e = 1 - below / psi
    root = np.sqrt(1 - e)
    return psi / E00 * (root - e * np.log((1 + root) / np.sqrt(e)))


for psi in (psi_0, psi_p):
    below = 0.3 * psi
    s_turn = 1 - np.sqrt(1 - below / psi)
    integral, _ = quad(
        lambda s: np.sqrt(max(0.0, psi * (1 - s)**2 - psi + below)),
        0, s_turn)
    direct = 2 * width(psi) * np.sqrt(2 * mass * q) / hbar * integral
    assert abs(direct / wkb_action(below, psi) - 1) < 1e-5


def tunnel_gain(psi):
    top = psi / vt * (1 - 1e-9)
    value, _ = quad(lambda x: np.exp(x - wkb_action(x * vt, psi)),
                    0, top, limit=300, points=[1.0, 4.0])
    return 1 + value


gain_0, gain_p = tunnel_gain(psi_0), tunnel_gain(psi_p)
tunnel_factor = gain_p / gain_0

# Supply of electrons by drift and diffusion
v_R = np.sqrt(k * T / (2 * np.pi * mass))
assert abs(momentum_flux(phi_B, T)
           / (q * Nc * np.exp(-phi_B / vt) * v_R) - 1) < 1e-6
diffusivity = mobility * vt


def diffusion_velocity(psi):
    value, _ = quad(lambda s: np.exp(-psi / vt * (1 - (1 - s)**2)), 0, 1)
    return diffusivity / width(psi) / value


def supply(psi):
    return 1 / (1 + v_R / diffusion_velocity(psi))


for psi in (psi_0, psi_p):
    y = psi / vt
    assert abs(diffusion_velocity(psi) / (mobility * field(psi)) - 1) < 2 / y
    flux = v_R * bias_factor * supply(psi)
    source = flux * width(psi) / diffusivity
    sol = solve_ivp(lambda s, n: source + 2 * y * (1 - s) * n, (0, 1),
                    [1 + flux / v_R], method="DOP853", rtol=1e-10, atol=1e-8)
    assert abs(sol.y[0, -1] * np.exp(-y) / np.exp(V_read / vt) - 1) < 1e-6
supply_0, supply_p = supply(psi_0), supply(psi_p)
supply_factor = supply_p / supply_0

combined = edge_factor * image_factor * tunnel_factor * supply_factor

# Carrier statistics, spreading resistance and leakage conductance
fd, _ = quad(lambda x: np.sqrt(x) / (1 + np.exp(x + zeta / vt)), 0, 60)
degeneracy = 1 - 2 / np.sqrt(np.pi) * fd * Nc / N
spreading = 1 / (q * N * mobility) / (4 * R)
conductance = I_on / bias_factor * np.exp(V_read / vt) / vt
loss_tangent = conductance / (2 * np.pi * 1e3 * C_off)
T_hot = 273.15 + 85

print(f"Temperature: {T:.0f} K; kT: {vt:.6f} eV")
print(f"Barrier, uniform / patch: {phi_B:.2f} / {phi_patch:.2f} eV")
print(f"Barrier lowering: {Delta:.2f} eV; area fraction: {fraction:.1e}")
print(f"Contact area: {area*1e6:.2f} mm2; patch: {patch_area*1e12:.2f} um2")
print(f"Patch radius: {R*1e9:.1f} nm")
print(f"Doping: {N*1e-6:.1e} cm^-3; mobility: {mobility*1e4:.1f} cm2/Vs")
print(f"Relative permittivity, static / optical: {eps_r:.0f} / {eps_opt_r:.0f}")
print(f"Mass: {mass/const.m_e:.1f} m_e; forward read bias: {V_read:.2f} V")
print(f"Delta/kT: {Delta/vt:.4f}; exp(Delta/kT): {np.exp(Delta/vt):.4e}")
print(f"Current ratio on/off: {ratio:.2f}")
print(f"Fraction for equal currents, approx.: {np.exp(-Delta/vt):.3e}")
print(f"Richardson constant: {richardson_flux(0,T)/T**2*1e-4:.2f} A/cm2K2")
print(f"Bias factor exp(qV/kT)-1: {bias_factor:.1f}")
print(f"Current off / on: {I_off*1e12:.4f} / {I_on*1e12:.2f} pA")
print(f"Activation energy of lowered contact: {activation:.4f} eV")
print(f"Single-barrier value from current: {phi_B-vt*np.log(ratio):.4f} eV")
print(f"Ratio at {T_hot:.2f} K: {current_ratio(T_hot):.2f}")
print(f"Ratio change for 0.05 eV more lowering: {np.exp(0.05/vt):.2f} times")
print(f"Band density Nc: {Nc*1e-6:.3e} cm^-3; Ec-EF: {zeta:.4f} eV")
print(f"psi, uniform / patch: {psi_0:.4f} / {psi_p:.4f} V")
print(f"Depletion width, uniform / patch: {W0*1e9:.2f} / {Wp*1e9:.2f} nm")
print(f"Interface field, uniform / patch: {F0*1e-8:.4f} / {Fp*1e-8:.4f} MV/cm")
print(f"Capacitance off: {C_off*1e9:.4f} nF")
print(f"Local capacitance ratio patch/uniform: {W0/Wp:.4f}")
print(f"Relative capacitance change: {dC_rel:.3e}")
print(f"Capacitance change: {dC_rel*C_off*1e15:.3f} fF")
print(f"Relative change, upper estimate (patch radius + W): {dC_fringe:.3e}")
print(f"Dead rim width from pinch-off: {dead_rim*1e9:.2f} nm")
print(f"Patch-current factor, edge pinch-off: {edge_factor:.3f}")
print(f"Image lowering, uniform / patch: {image_0:.4f} / {image_p:.4f} eV")
print(f"Ratio factor, image force: {image_factor:.3f}")
print(f"Tunnelling energy E00: {E00*1e3:.3f} meV")
print(f"Tunnelling gain, uniform / patch: {gain_0:.3f} / {gain_p:.3f}")
print(f"Ratio factor, tunnelling: {tunnel_factor:.3f}")
print(f"Emission velocity: {v_R:.3e} m/s")
print(f"Diffusion velocity, uniform: {diffusion_velocity(psi_0):.3e} m/s")
print(f"Diffusion velocity, patch: {diffusion_velocity(psi_p):.3e} m/s")
print(f"Supply factor, uniform / patch: {supply_0:.3f} / {supply_p:.3f}")
print(f"Ratio factor, drift-diffusion: {supply_factor:.3f}")
print(f"Product of the four factors: {combined:.3f}")
print(f"Rough corrected current ratio: {1-fraction+(ratio-1)*combined:.1f}")
print(f"Carrier-density error, Boltzmann: {degeneracy*100:.2f} %")
print(f"Spreading resistance: {spreading:.1f} ohm")
print(f"Spreading voltage drop: {spreading*I_on*1e6:.3f} uV")
print(f"Conductance/(omega C) at 1 kHz: {loss_tangent:.2e}")
print(f"Critical radius for centre pinch-off: {R_crit*1e9:.2f} nm")
print(f"Small-disc radius: {R_small*1e9:.1f} nm; count: {small_count:.0f}")
print(f"Effective lowering at small-disc centre: {small_lowering:.4f} eV")
print(f"Current ratio with small discs, rough: {small_ratio:.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Temperature: 300 K; kT: 0.025852 eV
Barrier, uniform / patch: 1.20 / 0.70 eV
Barrier lowering: 0.50 eV; area fraction: 1.0e-06
Contact area: 1.00 mm2; patch: 1.00 um2
Patch radius: 564.2 nm
Doping: 1.0e+18 cm^-3; mobility: 10.0 cm2/Vs
Relative permittivity, static / optical: 100 / 5
Mass: 1.0 m_e; forward read bias: 0.20 V
Delta/kT: 19.3409; exp(Delta/kT): 2.5097e+08
Current ratio on/off: 251.97
Fraction for equal currents, approx.: 3.984e-09
Richardson constant: 120.17 A/cm2K2
Bias factor exp(qV/kT)-1: 2289.1
Current off / on: 1.7163 / 432.47 pA
Activation energy of lowered contact: 0.7020 eV
Single-barrier value from current: 1.0571 eV
Ratio at 358.15 K: 11.86
Ratio change for 0.05 eV more lowering: 6.92 times
Band density Nc: 2.509e+19 cm^-3; Ec-EF: 0.0833 eV
psi, uniform / patch: 0.8908 / 0.3908 V
Depletion width, uniform / patch: 99.23 / 65.73 nm
Interface field, uniform / patch: 0.1796 / 0.1189 MV/cm
Capacitance off: 8.9231 nF
Local capacitance ratio patch/uniform: 1.5097
Relative capacitance change: 5.097e-07
Capacitance change: 4.548 fF
Relative change, upper estimate (patch radius + W): 7.048e-07
Dead rim width from pinch-off: 7.31 nm
Patch-current factor, edge pinch-off: 0.974
Image lowering, uniform / patch: 0.0719 / 0.0585 eV
Ratio factor, image force: 0.596
Tunnelling energy E00: 1.857 meV
Tunnelling gain, uniform / patch: 2.185 / 1.763
Ratio factor, tunnelling: 0.807
Emission velocity: 2.690e+04 m/s
Diffusion velocity, uniform: 1.769e+04 m/s
Diffusion velocity, patch: 1.147e+04 m/s
Supply factor, uniform / patch: 0.397 / 0.299
Ratio factor, drift-diffusion: 0.753
Product of the four factors: 0.353
Rough corrected current ratio: 89.6
Carrier-density error, Boltzmann: 1.38 %
Spreading resistance: 2765.7 ohm
Spreading voltage drop: 1.196 uV
Conductance/(omega C) at 1 kHz: 2.99e-04
Critical radius for centre pinch-off: 27.85 nm
Small-disc radius: 10.0 nm; count: 3183
Effective lowering at small-disc centre: 0.3165 eV
Current ratio with small discs, rough: 1.207
ALL CHECKS PASSED
```
